**Linear mixing and charge sloshing in a wide PbTe electron slab**

The program tests that the update $U\to U+\alpha(G[U]-U)$ converges near the solution only for $\alpha<2/\lambda_{\max}$. Here $U$ is the electron potential energy, $G[U]$ the potential produced by the density found in $U$, $\alpha$ the mixing fraction and $\lambda_{\max}$ the largest eigenvalue of the static dielectric matrix. It asserts that this matrix, built from perturbation theory, agrees with finite differences of the nonlinear map. It also asserts that $\lambda_{\max}-1$ approaches $(k_sL/\pi)^2$ for thickness $L$ and inverse screening length $k_s$, within 6% at 400 nm and 3% at 800 nm. Error factors measured in the nonlinear loop 2% below and above the limit must lie within 0.003 of 0.96 and 1.04. The output shows the limit on $\alpha$ falling from 1.28 at 50 nm to 0.012 at 800 nm. At $\alpha=0.06$ the 200 nm slab converges, while in the 400 nm slab the charge changes sides with growing amplitude. With a preconditioner built from the local screening model, 4 steps suffice at 100, 200 and 400 nm.

## Verification by program

```python
"""
Result under test: linear potential mixing U -> U + alpha*(G[U]-U) for a wide
electron slab converges only if alpha < 2/lambda_max, where lambda_max is the
largest eigenvalue of the dielectric matrix 1 - v chi0. At fixed volume density
lambda_max - 1 tends to (k_s L/pi)^2, and the unstable mode is charge sloshing.
Symbols: U electron potential energy (eV), G[U] potential produced by the density
found in U, v Coulomb kernel, chi0 density response at fixed electron number,
L thickness (nm), k_s inverse screening length (1/nm), alpha mixing fraction.
Example: n-type PbTe slab with (100) faces; material values are rough and typical.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

# Inputs: rough typical PbTe values and round design values
TEMPERATURE = 300.0          # K
MASS_LONG, MASS_TRANS = 0.35, 0.035   # in free-electron masses
VALLEYS = 4
KAPPA = 400.0                # static relative permittivity at 300 K
KAPPA_COLD = 1300.0          # the same near 4 K
KAPPA_FAST = 33.0            # electronic part only, for the exchange estimate
GAP = 0.32                   # eV
BARRIER = 0.15               # eV
DONORS = 2.0e-3              # per nm^3, equal to 2e18 per cm^3

KT = const.k * TEMPERATURE / const.e
H = const.hbar**2 / (2 * const.m_e) / const.e * 1e18     # eV nm^2
E2_EPS0 = const.e / const.epsilon_0 * 1e9                # eV nm
COULOMB = E2_EPS0 / KAPPA
MASS_Z = 1 / ((1 / MASS_LONG + 2 / MASS_TRANS) / 3)
MASS_PLANE = np.sqrt(MASS_LONG * MASS_TRANS**2 / MASS_Z)
MASS_DOS = (MASS_LONG * MASS_TRANS**2) ** (1 / 3)
DOS_2D = 2 * VALLEYS * MASS_PLANE / (4 * np.pi * H)      # per eV per nm^2


def bulk_gas(density, kt, gap=None):
    """Chemical potential and dn/dmu of the bulk gas; gap switches on Kane bands."""
    x = np.linspace(0, np.sqrt(40 * kt + 0.15), 8001)
    energy = x**2
    stretch = 0.0 if gap is None else 1 / gap
    dos = (2 * VALLEYS / (4 * np.pi**2) * (MASS_DOS / H) ** 1.5
           * np.sqrt(energy * (1 + stretch * energy)) * (1 + 2 * stretch * energy))

    def count(mu):
        return simpson(dos * expit((mu - energy) / kt) * 2 * x, x=x)

    mu = brentq(lambda m: count(m) - density, -0.3, 0.12, xtol=1e-14)
    f = expit((mu - energy) / kt)
    return mu, simpson(dos * f * (1 - f) / kt * 2 * x, x=x)


MU_BULK, STIFF = bulk_gas(DONORS, KT)
KS2 = COULOMB * STIFF


class Slab:
    def __init__(self, thickness, donors=DONORS, spacing=10 / 3):
        intervals = round(thickness / spacing)
        self.L, self.dz = thickness, thickness / intervals
        order = np.arange(1, intervals)
        self.z = self.dz * order
        sine = np.sqrt(2 / intervals) * np.sin(
            np.pi * np.outer(order, order) / intervals)
        self.kinetic = (sine * (H / MASS_Z * (np.pi * order / thickness) ** 2)) @ sine
        self.green = -COULOMB / 2 * abs(self.z[:, None] - self.z) * self.dz
        self.donor_U = COULOMB * donors / 4 * (self.z**2 + (thickness - self.z) ** 2)
        self.sheet = donors * thickness
        self.tilt = 2 * self.z / thickness - 1
        size = len(self.z)
        neutral = np.eye(size) - 1 / size
        self.local_eps = np.eye(size) + STIFF * self.green @ neutral
        self.local_inv = np.linalg.inv(self.local_eps)

    def states(self, U):
        energy, c = eigh(self.kinetic + np.diag(U), check_finite=False)
        mu = energy[0]
        for _ in range(80):
            x = (mu - energy) / KT
            miss = DOS_2D * KT * np.logaddexp(0, x).sum() - self.sheet
            change = miss / (DOS_2D * expit(x).sum())
            mu -= change
            if abs(change) < 1e-15:
                break
        return energy, c, mu

    def density(self, U):
        energy, c, mu = self.states(U)
        filling = DOS_2D * KT * np.logaddexp(0, (mu - energy) / KT)
        return c**2 @ filling / self.dz

    def output(self, density):
        return self.donor_U + self.green @ density

    def dielectric(self, U):
        """1 - v chi0 from first-order perturbation theory at fixed number."""
        energy, c, mu = self.states(U)
        filling = DOS_2D * KT * np.logaddexp(0, (mu - energy) / KT)
        gap = energy[:, None] - energy
        close = abs(gap) < 1e-7
        middle = (energy[:, None] + energy) / 2
        slope = np.where(close, -DOS_2D * expit((mu - middle) / KT),
                         (filling[:, None] - filling) / np.where(close, 1.0, gap))
        chi = np.zeros_like(gap)
        for a in range(len(energy)):
            chi += np.outer(c[:, a], c[:, a]) * ((c * slope[a]) @ c.T)
        chi /= self.dz
        local = c**2 @ (DOS_2D * expit((mu - energy) / KT)) / self.dz
        chi += np.outer(local, local) / local.sum()
        return np.eye(len(energy)) - self.green @ chi

    def solve(self):
        """Fixed point by mixing with the local dielectric preconditioner."""
        U = np.zeros_like(self.z)
        for _ in range(300):
            residual = self.output(self.density(U)) - U
            if abs(residual).max() < 1e-11:
                break
            U = U + self.local_inv @ residual
        assert abs(residual).max() < 1e-11
        self.U, self.n = U, self.density(U)
        self.eps = self.dielectric(U)
        values, vectors = np.linalg.eig(self.eps)
        # rounding can split the cluster of eigenvalues at 1, hence 1e-4
        assert abs(values.imag).max() < 1e-4 and values.real.min() > 1 - 1e-4
        rank = np.argsort(-values.real)
        self.eigs = values.real[rank]
        self.mode = vectors[:, rank[0]].real
        self.top = self.eigs[0]
        return self

    def right_excess(self, density):
        right = self.z > self.L / 2 * (1 + 1e-9)
        left = self.z < self.L / 2 * (1 - 1e-9)
        return (density[right].sum() - density[left].sum()) * self.dz / 2

    def mix(self, start, alpha, steps):
        """Plain mixing; returns the charge excess of the right half at each step."""
        U, history = start.copy(), []
        for _ in range(steps):
            density = self.density(U)
            history.append(self.right_excess(density))
            U = U + alpha * (self.output(density) - U)
        return np.array(history)

    def error_factor(self, alpha):
        """Measured error factor per step from a tiny tilt of the potential."""
        U, moment = self.U + 1e-6 * self.tilt, {}
        first, last = (60, 120) if self.L > 150 else (10, 30)
        for step in range(last + 1):
            density = self.density(U)
            if step in (first, last):
                moment[step] = abs(self.z @ (density - self.n))
            U = U + alpha * (self.output(density) - U)
        return (moment[last] / moment[first]) ** (1 / (last - first))

    def steps_needed(self, alpha, precondition=False, limit=1000):
        """Steps that reduce a 1 meV tilt to an error below 1e-7 eV."""
        U = self.U + 1e-3 * self.tilt
        for step in range(1, limit + 1):
            residual = self.output(self.density(U)) - U
            if precondition:
                residual = self.local_inv @ residual
            U = U + alpha * residual
            if abs(U - self.U).max() < 1e-7:
                return step
        return None


print(f"temperature {TEMPERATURE:.0f} K, kT {KT*1e3:.2f} meV")
print(f"donors {DONORS*1e21:.1e} cm^-3, permittivity {KAPPA:.0f}, valleys {VALLEYS}")
print(f"masses: long {MASS_LONG}, trans {MASS_TRANS} m0")
print(f"masses: along z {MASS_Z:.4f}, in-plane {MASS_PLANE:.4f} m0")
print(f"bulk mu {MU_BULK*1e3:.2f} meV, (kT/n)dn/dmu {KT*STIFF/DONORS:.3f}")
print(f"screening length 1/k_s {KS2**-0.5:.2f} nm, pi/k_s {np.pi*KS2**-0.5:.1f} nm")

thicknesses = (50, 100, 200, 400, 800)
slabs = {L: Slab(L).solve() for L in thicknesses}

# Dielectric matrix against finite differences of the nonlinear map
s = slabs[200]
direction = s.tilt + 0.3 * np.random.default_rng(1).standard_normal(len(s.z))
h = 1e-5
plus = s.output(s.density(s.U + h * direction))
minus = s.output(s.density(s.U - h * direction))
numeric = direction - (plus - minus) / (2 * h)
fd_error = abs(numeric - s.eps @ direction).max() / abs(numeric).max()
assert fd_error < 1e-5
print(f"dielectric matrix vs finite difference: rel. error {fd_error:.1e}")

fine = Slab(200, spacing=2.0).solve()
grid_error = abs(fine.top / s.top - 1)
assert grid_error < 2e-3
print(f"grid refinement changes lambda_max by {100*grid_error:.4f} %")

# Thickness law against the bulk screening formula
print("L nm | lambda_max | 1+(k_s L/pi)^2 | alpha limit")
for L, s in slabs.items():
    print(f"{L} | {s.top:.3f} | {1+KS2*L**2/np.pi**2:.3f} | {2/s.top:.4f}")
ratio = {L: (s.top - 1) / (KS2 * L**2 / np.pi**2) for L, s in slabs.items()}
assert abs(ratio[400] - 1) < 0.06 and abs(ratio[800] - 1) < 0.03
power = np.log2((slabs[800].top - 1) / (slabs[400].top - 1))
assert abs(power - 2) < 0.05
print(f"power of L in lambda_max-1, 400 to 800 nm: {power:.3f}")

s = slabs[400]
for m in (1, 2, 3):
    assert abs((s.eigs[m - 1] - 1) / (KS2 * (400 / (m * np.pi)) ** 2) - 1) < 0.10
print("400 nm, three largest eigenvalues:", *(f"{x:.2f}" for x in s.eigs[:3]))
cosine = np.cos(np.pi * s.z / s.L)
overlap = abs(cosine @ s.mode) / np.linalg.norm(cosine) / np.linalg.norm(s.mode)
assert overlap > 0.99
print(f"400 nm, overlap of top mode with cos(pi z/L): {overlap:.5f}")

dilute = Slab(400, donors=DONORS / 2).solve()
fixed_volume = (slabs[400].top - 1) / (slabs[200].top - 1)
fixed_sheet = (dilute.top - 1) / (slabs[200].top - 1)
assert fixed_sheet < 3 < fixed_volume
print("lambda_max-1 on doubling 200 nm:")
print(f"  fixed volume density x{fixed_volume:.2f}, fixed sheet x{fixed_sheet:.2f}")

# Stability bound from the nonlinear loop itself
print("error factor per step, alpha at 0.98 and 1.02 of the limit:")
for L in (50, 100, 200, 400):
    s = slabs[L]
    below, above = (s.error_factor(r * 2 / s.top) for r in (0.98, 1.02))
    assert abs(below - 0.96) < 0.003 and abs(above - 1.04) < 0.003
    print(f"  {L} nm: {below:.4f} and {above:.4f}")

thin_steps = slabs[50].steps_needed(1.0, limit=200)
assert thin_steps is not None
assert slabs[100].steps_needed(1.0, limit=200) is None
print(f"alpha=1: 50 nm converges in {thin_steps} steps, 100 nm fails in 200")

print("steps from 1 meV to 1e-7 eV: best alpha, count, predicted, preconditioned")
for L in (100, 200, 400):
    s = slabs[L]
    best = 2 / (s.top + 1)
    used = s.steps_needed(best)
    predicted = np.log(1e4) / np.log((s.top + 1) / (s.top - 1))
    cured = s.steps_needed(1.0, precondition=True)
    assert used is not None and abs(used - predicted) < 3 + 0.05 * predicted
    assert cured is not None and cured < 40
    print(f"  {L} nm: {best:.4f}, {used}, {predicted:.1f}, {cured}")

spectrum = np.concatenate([np.linalg.eigvals(s.local_inv @ s.eps).real
                           for s in slabs.values()])
assert 0.3 < spectrum.min() and spectrum.max() < 1.7
print(f"preconditioned eigenvalues, all L: {spectrum.min():.3f} to {spectrum.max():.3f}")

# Charge sloshing at one fixed fraction
ALPHA = 0.06
ok_steps = slabs[200].steps_needed(ALPHA)
assert ok_steps is not None
s = slabs[400]
slosh = s.mix(s.U + 1e-4 * s.tilt, ALPHA, 100)
assert np.all(slosh[:7] * slosh[1:8] < 0)
assert np.all(abs(slosh[2:7]) > abs(slosh[1:6]))
late = abs(slosh[-20:]).max()
assert late > 10 * abs(slosh[0])
print(f"alpha={ALPHA}: 200 nm converges in {ok_steps} steps; 400 nm, predicted")
print(f"  factor {1-ALPHA*s.top:.3f}; right-half excess by step (1e10 cm^-2):")
print("  " + " ".join(f"{x*1e4:.1f}" for x in slosh[:7]))
print(f"  largest in steps 80-99: {late*1e4:.0f}e10, sheet {s.sheet*1e4:.0f}e10 cm^-2")
hidden = s.mix(np.zeros_like(s.z), ALPHA, 150)
hidden_late = abs(hidden[-20:]).max()
assert abs(hidden[5]) < 1e-6 * hidden_late
print(f"symmetric start: excess {abs(hidden[5])*1e14:.0e} cm^-2 at step 5,")
print(f"  {hidden_late*1e14:.1e} cm^-2 at most in steps 130-149")

# Size of neglected effects for the 400 nm slab
_, stiff_kane = bulk_gas(DONORS, KT, GAP)
print(f"nonparabolic bands change k_s^2 by {100*(stiff_kane/STIFF-1):+.1f} %")
k_fermi = (3 * np.pi**2 * DONORS / VALLEYS) ** (1 / 3)
exchange = E2_EPS0 / (4 * np.pi * KAPPA_FAST) * k_fermi / np.pi
print(f"exchange lowers lambda_max by about {STIFF*exchange/(3*DONORS):.3f}")
depth = np.sqrt(H / (MASS_Z * BARRIER))
print(f"barrier {BARRIER} eV: penetration {depth:.2f} nm, "
      f"lambda_max up to +{400*depth/s.L:.1f} %")
holes = (2 * VALLEYS * (MASS_DOS * KT / (4 * np.pi * H)) ** 1.5
         * np.exp(-(GAP + MU_BULK) / KT))
print(f"holes per electron (equal masses, gap {GAP} eV): {holes/DONORS:.0e}")
field = abs(np.gradient(s.U, s.dz)).max()
print(f"peak field {field*10:.4f} MV/cm, interband tunnel length {GAP/field:.0f} nm")
_, stiff_cold = bulk_gas(DONORS, const.k * 4 / const.e)
cold = E2_EPS0 / KAPPA_COLD * stiff_cold / KS2
print(f"at 4 K (permittivity {KAPPA_COLD:.0f}) k_s^2 is x{cold:.2f} of its 300 K value")
print("ALL CHECKS PASSED")
```

Printed output:

```
temperature 300 K, kT 25.85 meV
donors 2.0e+18 cm^-3, permittivity 400, valleys 4
masses: long 0.35, trans 0.035 m0
masses: along z 0.0500, in-plane 0.0926 m0
bulk mu 7.69 meV, (kT/n)dn/dmu 0.751
screening length 1/k_s 19.50 nm, pi/k_s 61.3 nm
dielectric matrix vs finite difference: rel. error 5.5e-09
grid refinement changes lambda_max by 0.0142 %
L nm | lambda_max | 1+(k_s L/pi)^2 | alpha limit
50 | 1.559 | 1.666 | 1.2826
100 | 3.495 | 3.663 | 0.5722
200 | 11.438 | 11.653 | 0.1749
400 | 43.325 | 43.613 | 0.0462
800 | 170.973 | 171.451 | 0.0117
power of L in lambda_max-1, 400 to 800 nm: 2.006
400 nm, three largest eigenvalues: 43.32 11.54 5.67
400 nm, overlap of top mode with cos(pi z/L): 1.00000
lambda_max-1 on doubling 200 nm:
  fixed volume density x4.05, fixed sheet x2.31
error factor per step, alpha at 0.98 and 1.02 of the limit:
  50 nm: 0.9600 and 1.0400
  100 nm: 0.9600 and 1.0400
  200 nm: 0.9600 and 1.0400
  400 nm: 0.9600 and 1.0400
alpha=1: 50 nm converges in 16 steps, 100 nm fails in 200
steps from 1 meV to 1e-7 eV: best alpha, count, predicted, preconditioned
  100 nm: 0.4449, 16, 15.6, 4
  200 nm: 0.1608, 52, 52.5, 4
  400 nm: 0.0451, 195, 199.5, 4
preconditioned eigenvalues, all L: 0.941 to 1.030
alpha=0.06: 200 nm converges in 99 steps; 400 nm, predicted
  factor -1.599; right-half excess by step (1e10 cm^-2):
  -5.8 9.6 -15.1 24.4 -38.9 62.2 -99.5
  largest in steps 80-99: 2604e10, sheet 8000e10 cm^-2
symmetric start: excess 2e-01 cm^-2 at step 5,
  2.6e+13 cm^-2 at most in steps 130-149
nonparabolic bands change k_s^2 by +10.2 %
exchange lowers lambda_max by about 0.033
barrier 0.15 eV: penetration 2.25 nm, lambda_max up to +2.3 %
holes per electron (equal masses, gap 0.32 eV): 3e-06
peak field 0.0032 MV/cm, interband tunnel length 1010 nm
at 4 K (permittivity 1300) k_s^2 is x0.52 of its 300 K value
ALL CHECKS PASSED
```
